# Carbon in GaN under light: which signal responds to which change?

## The device and the signal

A carbon level in GaN lies at $E_n=$ 3.28 eV below the conduction band, a condition of this exercise. The band gap is 3.44 eV (compiled 300 K value, listed by Wing 2021), so the level lies $E_p=E_g-E_n=$ 0.160 eV above the valence band. The model keeps both energies at every temperature used below, which is assumed.

The level sits in the n side of a reverse-biased p⁺n diode. The premises are:

- The depletion layer lies in the n side and has uniform doping, trap density and photon flux.
- The total band bending $\psi$ is fixed.
- Emitted carriers are swept out and none are captured. The free-carrier tail at the depletion edge is left out.
- Optical transitions absorb one photon and have sharp thresholds.

Let $f$ be the fraction of levels occupied by an electron, $N_T$ their density, and $N_0$ the net positive charge density, in units of $q$, when all levels are full. Each electron that leaves a level adds one positive charge, so the density becomes $N_0+N_T(1-f)$.

Poisson's equation gives $\psi=q[N_0+N_T(1-f)]W^2/(2\varepsilon)$ for a depletion width $W$, and the capacitance per area is $C=\varepsilon/W$. With $C_0$ the capacitance for full levels, a convenient signal is

$$y\equiv\left(\frac{C}{C_0}\right)^2-1=\frac{N_T}{N_0}(1-f).$$

It is linear in the occupancy. A positive change of $y$ means that levels lose electrons and the capacitance rises.

## Two readings from one transient

Light of photon flux $\Phi$ lifts electrons from the level to the conduction band with cross section $s_n$. It also lifts electrons from the valence band into empty levels with cross section $s_p$; this second process is optical hole emission. Thermal hole emission at rate $e_p$ fills the level in the same way. Hence

$$\frac{df}{dt}=-\Phi s_n f+(\Phi s_p+e_p)(1-f).$$

The occupancy relaxes exponentially at the rate $\Gamma=\Phi(s_n+s_p)+e_p$. When thermal emission is frozen, $e_p\to0$, and the final occupancy is

$$f_\infty=\frac{s_p}{s_n+s_p}.$$

Starting from full levels, the initial slope $R$ and the steady step $S$ of the signal are then

$$R=\frac{N_T}{N_0}\,\Phi s_n,\qquad S=\frac{N_T}{N_0}\,\frac{s_n}{s_n+s_p}.$$

The two are linked by $S=R/\Gamma$. The slope counts one process, because a full level offers no room for an electron from the valence band. The step records the balance of both processes.

## The baseline

The photon energy is 3.35 eV. It exceeds $E_n$ and $E_p$, so both optical processes run, and it is below the gap, so the model has no band-to-band generation. The following parameters are assumed:

- $N_T=$ 10¹⁵ cm⁻³ and $N_0=$ 2 × 10¹⁶ cm⁻³
- $\Phi=$ 10¹⁶ cm⁻² s⁻¹
- $s_n=$ 2 × 10⁻¹⁷ cm² and $s_p=$ 6 × 10⁻¹⁷ cm²
- $e_p=\nu\exp(-E_p/k_BT)$ with a constant prefactor $\nu=$ 10¹² s⁻¹

At 40 K, $e_p$ is less than a millionth of $\Phi s_p$ and is dropped. Thermal electron emission is given the same prefactor (assumed). Its ratio to $e_p$ is $\exp[-(E_n-E_p)/k_BT]$, which is 3.9 × 10⁻⁵³ at 300 K and smaller still at lower temperature, so it is dropped throughout.

From full levels the slope is $R=$ 0.0100 s⁻¹ and the step is $S=$ 0.0125, reached with the time constant $1/\Gamma=$ 1.25 s. The capacitance itself rises by 0.623 %.

**Question.** One condition is changed at a time, and everything else stays at the baseline. In which direction, and by how much, do the initial slope and the steady step respond?

## Change 1: double the photon flux

**Reasoning.** Both optical processes speed up by the same factor. Their balance stays put, so the step does not move. The system reaches that balance in half the time, so the slope doubles.

**Calculation.** The slope rises from 0.0100 to 0.0200 s⁻¹. The step remains 0.0125, and the time constant falls to 0.625 s.

The slope therefore needs a normalisation to the flux at each photon energy. The step needs none while $e_p$ is frozen.

## Change 2: double the electron cross section

Suppose a small shift of the photon energy doubles $s_n$ and leaves $s_p$ as it was (assumed).

**Reasoning.** The slope is proportional to $s_n$ and doubles. The step also rises, but by less than a factor of two: as more levels become empty, more of them can take an electron from the valence band.

**Calculation.** For a factor $k$ in $s_n$, the step changes by

$$\frac{S'}{S}=\frac{k(s_n+s_p)}{k s_n+s_p}.$$

With $k=2$ this is 1.60. The step goes from 0.0125 to 0.0200, while the slope goes to 0.0200 s⁻¹.

For small changes, the relative change of the step is $f_\infty$ times the relative change of $s_n$. The baseline has $f_\infty=$ 0.750. The smaller this occupancy, the less the step responds to $s_n$.

## Change 3: double the hole cross section

Now $s_p$ doubles and $s_n$ stays fixed (assumed).

**Reasoning.** At the first instant every level is full, so the stronger filling process has nothing to fill. The slope is unchanged. Later, empty levels are refilled faster, so the step shrinks.

**Calculation.** The slope stays at 0.0100 s⁻¹. The step changes by the factor

$$\frac{S'}{S}=\frac{s_n+s_p}{s_n+2s_p},$$

which is 0.571, and falls to 0.00714.

An engineer who read the step as a measure of $s_n$ alone would report a drop in $s_n$ that did not occur. The slope exposes the error.

## Change 4: lower the photon energy below $E_n$

The photon energy is reduced to 3.2 eV. The hole cross section is assumed to keep its value.

**Reasoning.** This photon cannot lift an electron from the level to the conduction band, so $s_n=0$ under the sharp-threshold premise. It still exceeds $E_p$, so it can fill empty levels. If all levels are already full, nothing happens.

**Calculation.** With $s_n=0$, both $R$ and $S$ vanish, and $f_\infty=1$. The null signal holds for any $N_T$, so it does not show that carbon is absent.

The same light acts on levels that were emptied beforehand. It fills them all, with the time constant $1/(\Phi s_p)=$ 1.67 s.

## Change 5: start from empty levels

The photon energy returns to 3.35 eV. A hole-injection pulse is assumed to leave every level empty before the light is switched on.

**Reasoning.** No level holds an electron to release, so the first event is filling from the valence band. The signal now falls, and its initial slope measures $s_p$. The final occupancy is the same as before, because it does not depend on the start.

**Calculation.** The signal starts at $y=N_T/N_0$, and

$$R_e=-\frac{N_T}{N_0}\Phi s_p,\qquad S_e=-\frac{N_T}{N_0}\frac{s_p}{s_n+s_p}.$$

The values are $R_e=$ −0.0300 s⁻¹ and $S_e=$ −0.0375. The ratio of the slope magnitudes, $|R_e|/R=s_p/s_n=$ 3.00, requires neither $N_T$ nor an absolute flux, provided that both runs use the same flux.

The two steps supply the missing scale, since $S+|S_e|=N_T/N_0$. The absolute cross sections follow for a known flux:

$$s_n=\frac{R}{\Phi(S+|S_e|)},\qquad s_p=\frac{|R_e|}{\Phi(S+|S_e|)}.$$

## Change 6: warm the sample

The levels are full at the start again, and the temperature rises from 40 K to 65 K.

**Reasoning.** The level is close to the valence band, so thermal hole emission wakes up first. It helps to fill levels that the light has emptied. The step must shrink. The initial slope from full levels stays the same, for the reason given in change 3.

**Calculation.** The step is now

$$S=\frac{N_T}{N_0}\,\frac{\Phi s_n}{\Phi(s_n+s_p)+e_p}.$$

The model gives $e_p=$ 0.393 s⁻¹, so the step falls to 0.00838, or 0.671 of its baseline value. The slope remains 0.0100 s⁻¹.

At 300 K the effect is drastic: $e_p$ reaches 2.05 × 10⁹ s⁻¹ and the step drops to 4.87 × 10⁻¹². The initial slope is formally unchanged, but it persists for a time of order $1/\Gamma=$ 0.487 ns.

**A flux test for the warm sample.** With $e_p$ active, the step depends on flux. Write $u=S/(N_T/N_0)$ for the fraction of levels left empty. Then

$$\frac1u=1+\frac{s_p}{s_n}+\frac{e_p}{\Phi s_n}.$$

At 65 K, doubling the flux raises $u$ from 0.168 to 0.201. Two such readings remove the thermal term:

$$\frac{2}{u(2\Phi)}-\frac{1}{u(\Phi)}=1+\frac{s_p}{s_n}.$$

The left side evaluates to 4.00, which returns the baseline ratio $s_p/s_n=$ 3.00. For a start from empty levels, the initial slope contains $\Phi s_p+e_p$. Subtracting the slope of a dark run, which contains $e_p$ alone, recovers $\Phi s_p$.

## Summary of the responses

| Condition | Initial slope of $y$ (s⁻¹) | Steady step of $y$ |
|---|---:|---:|
| Baseline, full start | 0.0100 | 0.0125 |
| Flux doubled | 0.0200 | 0.0125 |
| $s_n$ doubled | 0.0200 | 0.0200 |
| $s_p$ doubled | 0.0100 | 0.00714 |
| Photon energy below $E_n$ | 0 | 0 |
| Empty start | −0.0300 | −0.0375 |
| Warmed to 65 K | 0.0100 | 0.00838 |
| Warmed to 300 K | 0.0100 | 4.87 × 10⁻¹² |

These numbers belong to the model with its assumed parameters. The rule behind them follows from the rate equation: the initial slope isolates the process that the starting occupancy permits, while the steady step weighs emptying against every process that fills.